# Heat capacity of a quartic ferroelectric at T0 under bias: a numerical check

```python
"""
Result under test: for G = a (T-T0) P^2/2 + b P^4/4 - E P, minimised over P,
the excess heat capacity at fixed field, C = -T d2G/dT2, equals T0 a^2/(3 b)
at T0 for every nonzero E: two-thirds of the zero-field jump T0 a^2/(2 b).
Curves for different nonzero |E| cross at T0 only.
P polarization, E field, T0 transition temperature, a and b Landau constants.
Atomic units inside, temperature in kelvin; 'offset' means T - T0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
charge = const.e
MV_CM = 1e8 / (hartree / (charge * bohr))      # 1 MV/cm in atomic units
UC_CM2 = 1e-2 / (charge / bohr**2)             # 1 uC/cm2 in atomic units
HEAT_MEV = hartree / charge * 1e3 / (bohr * 1e9)**3   # to meV/(K nm^3)
HEAT_J = hartree / bohr**3 * 1e-6                     # to J/(K cm^3)
kB = const.k / hartree

# Rough inputs in the regime of lithium tantalate
T0 = 890.0
curie_constant = 1.5e5
T_ref = 300.0
P_ref = 50.0 * UC_CM2
a = 4 * np.pi / curie_constant
b = a * (T0 - T_ref) / P_ref**2
fields_MV = [0.001, 0.003, 0.01]
fields = [f * MV_CM for f in fields_MV]


def minimum(offset, field, sextic=0.0, drift=0.0):
    """Global minimum over P: returns (G, P). drift is db/dT."""
    quartic = b + drift * offset
    roots = np.roots([sextic, 0, quartic, 0, a * offset, -field]).real
    G = (a * offset * roots**2 / 2 + quartic * roots**4 / 4
         + sextic * roots**6 / 6 - field * roots)
    i = np.argmin(G)
    return G[i], roots[i]


def second_difference(f, x, h):
    return (-f(x + 2*h) + 16*f(x + h) - 30*f(x)
            + 16*f(x - h) - f(x - 2*h)) / (12 * h**2)


def width(field):
    """Temperature scale over which the field rounds the transition."""
    return b**(1/3) * field**(2/3) / a


def heat_numeric(offset, field, step=None, **extra):
    h = 0.02 * width(field) if step is None else step
    return -(T0 + offset) * second_difference(
        lambda t: minimum(t, field, **extra)[0], offset, h)


def heat_formula(offset, field):
    P = minimum(offset, field)[1]
    return (T0 + offset) * a**2 * P**2 / (a * offset + 3 * b * P**2)


jump = T0 * a**2 / (2 * b)
common = T0 * a**2 / (3 * b)

# Zero-field jump from one-sided second differences close to T0
d = 0.01
below = heat_numeric(-d, 0.0, step=d/20) * T0 / (T0 - d)
above = heat_numeric(d, 0.0, step=d/20) * T0 / (T0 + d)
jump_numeric = below - above
assert np.isclose(jump_numeric, jump, rtol=1e-5)

# Two-thirds at T0 over many decades of field, both signs of the field
ratios = []
for scale in 10.0**np.arange(-8, 3):
    E = scale * fields[0]
    ratios.append(heat_numeric(0.0, E) / jump_numeric)
    reverse = heat_numeric(0.0, -E, step=0.02 * width(E)) / jump_numeric
    assert np.isclose(reverse, 2/3, rtol=2e-5)
assert np.allclose(ratios, 2/3, rtol=2e-5)

# General heat capacity, its one-variable form, and the single crossing
for t in [-60., -20., -5., -1., 1., 5., 20., 60.]:
    values = []
    for E in fields:
        C = heat_numeric(t, E)
        q = b * minimum(t, E)[1]**3 / E
        assert np.isclose(C, heat_formula(t, E), rtol=1e-5)
        assert np.isclose(C, (T0 + t) * a**2 / b * q / (1 + 2*q), rtol=1e-5)
        values.append(C)
    assert np.all(np.diff(values) * np.sign(t) > 0)

# Slope of C/T at T0
for E in fields:
    d = 0.01 * width(E)
    slope = (heat_numeric(d, E) / (T0 + d)
             - heat_numeric(-d, E) / (T0 - d)) / (2 * d)
    assert np.isclose(slope, -a**3 / (9 * b**(4/3) * E**(2/3)), rtol=1e-3)

# Same jump worked in SI units, as a check on the unit conversion
a_SI = 1 / (const.epsilon_0 * curie_constant)
b_SI = a_SI * (T0 - T_ref) / 0.50**2
assert np.isclose(T0 * a_SI**2 / (2*b_SI) * 1e-6, jump * HEAT_J, rtol=1e-6)

# Neglected terms: assumed sextic strength and drift of b
sextic_share = 0.1                    # c P_ref^2 / b
drift_rate = 1e-3                     # (db/dT)/b per kelvin
c6 = sextic_share * b / P_ref**2
b_drift = drift_rate * b


def heat_extended(field, sextic, drift):
    P = minimum(0.0, field, sextic, drift)[1]
    return T0 * (a + drift * P**2)**2 / (3*b + 5*sextic * P**2)


for E in fields:
    for s, m in [(c6, 0.0), (0.0, b_drift), (c6, b_drift)]:
        assert np.isclose(heat_numeric(0.0, E, sextic=s, drift=m),
                          heat_extended(E, s, m), rtol=1e-5)

# Neglected Gaussian fluctuations with uniaxial depolarising stiffness
xi0_nm = 0.4                          # sqrt(g/(a T0)), assumed
eps_background = 10.0                 # assumed
g = a * T0 * (xi0_nm * 1e-9 / bohr)**2
D = 4 * np.pi / eps_background


def I2(r, grad, dep):
    """Integral of d3k/(2 pi)^3 / (r + grad k^2 + dep cos^2)^2."""
    return np.arcsinh(np.sqrt(dep/r)) / (8*np.pi * grad**1.5 * np.sqrt(dep))


direct = dblquad(lambda k, m: k**2 / (1.3 + 0.7*k**2 + 30*m**2)**2,
                 0, 1, 0, np.inf)[0] / (2 * np.pi**2)
assert np.isclose(direct, I2(1.3, 0.7, 30.0), rtol=1e-6)


def fluctuation_heat(field):
    r = 3 * b * minimum(0.0, field)[1]**2
    K = (r * np.arcsinh(np.sqrt(D/r))
         + np.sqrt(D) * (np.sqrt(r + D) - np.sqrt(D)))
    K /= 8 * np.pi * g**1.5 * np.sqrt(D)
    return kB * T0**2 / 2 * (a**2 * I2(r, g, D) + 2 * a**2 / r * K)


def fluctuation_energy(offset, field):
    """One-loop energy, T0 shift removed, thermal prefactor held at T0."""
    r = a * offset + 3 * b * minimum(offset, field)[1]**2
    J = -r**2 * quad(lambda u: (1 - u) * I2(r*u, g, D), 0, 1,
                     epsabs=0, epsrel=1e-11, limit=200)[0]
    return kB * T0 / 2 * J


for E in fields:
    C = -T0 * second_difference(lambda t: fluctuation_energy(t, E),
                                0.0, 0.05 * width(E))
    assert np.isclose(C, fluctuation_heat(E), rtol=1e-3)

# Lattice background (classical limit) and Joule heating, assumed inputs
atoms_per_formula = 5
formula_volume_nm3 = 0.053
conductivity_S_cm = 1e-6
lattice = 3 * atoms_per_formula * const.k / (formula_volume_nm3 * 1e-21)

print("INPUTS (rough, lithium tantalate regime)")
print(f"T0 = {T0:.0f} K; Curie constant = {curie_constant:.2e} K")
print(f"P at {T_ref:.0f} K, zero field = {P_ref/UC_CM2:.1f} uC/cm2")
print(f"a = {a*UC_CM2/MV_CM:.4e} (MV/cm)/(uC/cm2)/K")
print(f"b = {b*UC_CM2**3/MV_CM:.4e} (MV/cm)/(uC/cm2)^3")
print("MAIN RESULTS")
print(f"zero-field jump = {jump*HEAT_MEV:.4f} meV/(K nm^3)"
      f" = {jump*HEAT_J:.4f} J/(K cm^3)")
print(f"biased value at T0 = {common*HEAT_MEV:.4f} meV/(K nm^3)"
      f" = {common*HEAT_J:.4f} J/(K cm^3)")
print(f"numerical ratio, 11 fields over 10 decades: "
      f"{min(ratios):.6f} to {max(ratios):.6f}")
print("AT T0, BY FIELD")
for f, E in zip(fields_MV, fields):
    P = minimum(0.0, E)[1]
    dC = a**2/(3*b) - T0 * a**3 / (9 * b**(4/3) * E**(2/3))
    print(f"E = {f:.3f} MV/cm: P = {P/UC_CM2:.2f} uC/cm2, "
          f"width = {width(E):.2f} K, "
          f"(dC/dT)/C = {100*dC/common:.2f} %/K")
print("C IN meV/(K nm^3): T-T0 in K; E = 0, then the three fields")
for t in [-20., -5., 0., 5., 20.]:
    zero = "undefined" if t == 0 else f"{heat_formula(t, 0.0)*HEAT_MEV:.4f}"
    row = "  ".join(f"{heat_formula(t, E)*HEAT_MEV:.4f}" for E in fields)
    print(f"{t:+.0f} K: {zero}  {row}")
print("NEGLECTED EFFECTS (assumed rough inputs)")
print(f"sextic share c P^2/b at {T_ref:.0f} K = {sextic_share:.2f}; "
      f"drift of b = {100*drift_rate:.2f} %/K")
print(f"correlation length scale = {xi0_nm:.2f} nm; "
      f"background permittivity = {eps_background:.0f}")
print(f"formula-unit volume = {formula_volume_nm3:.3f} nm^3; "
      f"conductivity = {conductivity_S_cm:.0e} S/cm")
print(f"lattice heat capacity = {lattice:.2f} J/(K cm^3); "
      f"jump/lattice = {100*jump*HEAT_J/lattice:.2f} %")
for f, E in zip(fields_MV, fields):
    s = 100 * (heat_extended(E, c6, 0.0) / common - 1)
    m = 100 * (heat_extended(E, 0.0, b_drift) / common - 1)
    fl = 100 * fluctuation_heat(E) / common
    heating = conductivity_S_cm * (f * 1e6)**2 / lattice
    print(f"E = {f:.3f} MV/cm: sextic {s:+.2f} %, b drift {m:+.2f} %, "
          f"fluctuations {fl:+.1f} %, Joule {heating:.2f} K/s")
spread = (fluctuation_heat(fields[0]) - fluctuation_heat(fields[-1])) / common
print(f"fluctuation spread, weakest minus strongest field = "
      f"{100*spread:.2f} % of the biased value")
print("OK")
```

Output:

```
INPUTS (rough, lithium tantalate regime)
T0 = 890 K; Curie constant = 1.50e+05 K
P at 300 K, zero field = 50.0 uC/cm2
a = 7.5294e-05 (MV/cm)/(uC/cm2)/K
b = 1.7769e-05 (MV/cm)/(uC/cm2)^3
MAIN RESULTS
zero-field jump = 0.8861 meV/(K nm^3) = 0.1420 J/(K cm^3)
biased value at T0 = 0.5908 meV/(K nm^3) = 0.0946 J/(K cm^3)
numerical ratio, 11 fields over 10 decades: 0.666667 to 0.666667
AT T0, BY FIELD
E = 0.001 MV/cm: P = 3.83 uC/cm2, width = 3.47 K, (dC/dT)/C = -9.51 %/K
E = 0.003 MV/cm: P = 5.53 uC/cm2, width = 7.21 K, (dC/dT)/C = -4.51 %/K
E = 0.010 MV/cm: P = 8.26 uC/cm2, width = 16.09 K, (dC/dT)/C = -1.96 %/K
C IN meV/(K nm^3): T-T0 in K; E = 0, then the three fields
-20 K: 0.8662  0.8389  0.8002  0.7325
-5 K: 0.8812  0.7589  0.6938  0.6421
+0 K: undefined  0.5908  0.5908  0.5908
+5 K: 0.0000  0.2380  0.4286  0.5263
+20 K: 0.0000  0.0092  0.0691  0.2888
NEGLECTED EFFECTS (assumed rough inputs)
sextic share c P^2/b at 300 K = 0.10; drift of b = 0.10 %/K
correlation length scale = 0.40 nm; background permittivity = 10
formula-unit volume = 0.053 nm^3; conductivity = 1e-06 S/cm
lattice heat capacity = 3.91 J/(K cm^3); jump/lattice = 3.63 %
E = 0.001 MV/cm: sextic -0.10 %, b drift +0.69 %, fluctuations +15.5 %, Joule 0.26 K/s
E = 0.003 MV/cm: sextic -0.20 %, b drift +1.45 %, fluctuations +14.2 %, Joule 2.30 K/s
E = 0.010 MV/cm: sextic -0.45 %, b drift +3.24 %, fluctuations +12.9 %, Joule 25.59 K/s
fluctuation spread, weakest minus strongest field = 2.54 % of the biased value
OK
```
